# The 1:2:3:4 energy ratio of Pekar's strong-coupling polaron

A self-consistent calculation of a polaron in a memory oxide returns an orbital energy and a total energy, and one must decide which of them to use as the barrier for losing the charge. In Pekar's model the first is three times the second in magnitude. The orbital energy is the price of removing the carrier while the ions stand still; the total energy is the price when the ions relax as well. The factor of three follows from a change of length scale, which also fixes the ratios of the kinetic, lattice and interaction energies, and so supplies a test of any numerical solution.

Take one electron or hole of band mass $m$ in an isotropic polar continuum, with a parabolic band and a classical lattice at rest. The algebra is in atomic units, and energy zero is the band edge with the lattice undistorted. The carrier has normalised wavefunction $\psi$, density $\rho=|\psi|^2$ and displacement field $\mathbf D$, with $\nabla\cdot\mathbf D=4\pi\rho$; the sign of its charge drops out. Electronic polarisation follows the carrier and belongs to the band, so the polaron is made by the ionic part alone. Since the polarisation at given $\mathbf D$ is $(1-1/\epsilon)\mathbf D/4\pi$, the ions add

$$\mathbf P=\frac{\mathbf D}{4\pi\kappa},\qquad \frac1\kappa=\frac1{\epsilon_\infty}-\frac1{\epsilon_0}>0 .$$

The field energy density $D^2/8\pi\epsilon$ falls at the same time by $D^2/8\pi\kappa$. A linear lattice has energy density $aP^2-c\,\mathbf P\cdot\mathbf D$, whose minimum lies at $\mathbf P=c\mathbf D/2a$ with value $-c^2D^2/4a$. Matching both results gives $c=1$ and $a=2\pi\kappa$.

Write $4\pi\mathbf P=-\nabla\Phi$. The stored energy density becomes $\kappa|\nabla\Phi|^2/8\pi$, and integration by parts turns the coupling into

$$-\int\mathbf P\cdot\mathbf D=\frac1{4\pi}\int\nabla\Phi\cdot\mathbf D=-\int\rho\,\Phi .$$

The surface term vanishes because $\Phi D$ falls as $1/r^3$. The carrier therefore sits in a well $-\Phi$, and the total energy is $E=T+W+L$ with

$$T=\frac1{2m}\int|\nabla\psi|^2,\qquad W=-\int\rho\Phi,\qquad L=\frac{\kappa}{8\pi}\int|\nabla\Phi|^2 .$$

Now relax the lattice. A small change $\eta$ of $\Phi$ alters the energy by $\int\eta\,(-\rho-\kappa\nabla^2\Phi/4\pi)$, so

$$\nabla^2\Phi=-\frac{4\pi\rho}{\kappa},\qquad \Phi(\mathbf x)=\frac1\kappa\int\frac{\rho(\mathbf y)}{|\mathbf x-\mathbf y|}\,d^3y .$$

Another integration by parts gives the stored energy,

$$L=-\frac{\kappa}{8\pi}\int\Phi\nabla^2\Phi=\frac12\int\rho\Phi,\qquad\text{hence}\qquad W=-2L .$$

Half of what the carrier gains from the well has been spent on making it. Substitution leaves Pekar's functional of $\psi$ alone,

$$E[\psi]=T-L=\frac1{2m}\int|\nabla\psi|^2-\frac1{2\kappa}\iint\frac{\rho(\mathbf x)\rho(\mathbf y)}{|\mathbf x-\mathbf y|}\,d^3x\,d^3y .$$

To find its stationary points, note that $L$ is quadratic in $\rho$, so that $\delta L=\int\Phi\,\delta\rho$: the factor ½ is cancelled by the two equal variations. With a multiplier $e$ for the norm,

$$\left(-\frac{\nabla^2}{2m}-\Phi\right)\psi=e\,\psi .$$

Multiplying by $\psi^*$ and integrating gives $e=T+W=T-2L$. The eigenvalue contains the whole interaction but not the cost of the distortion, so $E=e+L$.

One relation is still missing, and scaling supplies it. Let

$$\psi_\lambda(\mathbf x)=\lambda^{3/2}\psi(\lambda\mathbf x),$$

which squeezes the state for $\lambda>1$ and keeps its norm. The gradient is $\lambda^{5/2}(\nabla\psi)(\lambda\mathbf x)$; its square carries $\lambda^5$, the volume element returns $\lambda^{-3}$, and $T$ becomes $\lambda^2T$. In $L$ the two densities carry $\lambda^6$, the two volume elements $\lambda^{-6}$, and the inverse distance one factor $\lambda$, so $L$ becomes $\lambda L$. Thus

$$E(\lambda)=\lambda^2T-\lambda L .$$

Suppose $\psi$ is a bound stationary state with $e<0$. It decays exponentially, because $\Phi$ vanishes far away, and so the direction of change at $\lambda=1$, $\chi=\tfrac32\psi+\mathbf x\cdot\nabla\psi$, is square-integrable. Along it, by the eigenvalue equation,

$$\left.\frac{dE}{d\lambda}\right|_{1}=2\,\mathrm{Re}\int\chi^*\left(-\frac{\nabla^2}{2m}-\Phi\right)\psi=2e\,\mathrm{Re}\int\chi^*\psi=e\left.\frac{d}{d\lambda}\int|\psi_\lambda|^2\right|_{1}=0 .$$

The left side is also $2T-L$. Therefore

$$L=2T,\qquad W=-4T,\qquad e=T-4T=-3T,\qquad E=T-2T=-T,$$

$$T:L:|e|:|W|=1:2:3:4 .$$

The argument used stationarity and not minimality, so it covers excited self-consistent states, each relaxed in its own lattice distortion. In units with $m=\kappa=1$, the numerical ground state has $T=0.054256$ hartree and the spherical state with one radial node has $T=0.010266$ hartree. Both give $1:2.0000:3.0000:4.0000$. The scaling relation is tested by $L/T=2$, with $T$ taken from the momentum content of the state and $L$ from the energy of the electric field. Comparing $L$ with $W$, which comes from the potential, checks the electrostatics. The eigenvalue checks self-consistency: with $W$ taken from the potential of the state's own density, $e=T+W$ is guaranteed only when that potential is the one in the Hamiltonian. The ground state of the well $-5/(16r)$, for instance, has $L=2T$ and $W=-4T$, but its eigenvalue is $-T$ and not $-3T$.

With $L=2T$ the energy of a stretched stationary state is $E(\lambda)=T(\lambda^2-2\lambda)=-T+T(\lambda-1)^2$. For the ground state at $\lambda=0.8$ this gives $-0.96\times0.054256=-0.05209$ hartree, and at $\lambda=1.3$ it gives $-0.91\times0.054256=-0.04937$ hartree, in agreement with direct evaluation on the stretched functions. At $\lambda=1.3$ the ratio $L/T$ has dropped to $2/1.3=1.54$, while the energy is 9 per cent above its minimum. The ratio is thus a sharper sign of a wrong width than the energy is.

It is no proof of a right shape. Any trial function whose width has been optimised obeys $L=2T$. A Gaussian density of standard deviation $\sigma$ along each axis has $T=3/(8m\sigma^2)$ and $L=1/(2\sqrt\pi\,\kappa\sigma)$. Minimising $\lambda^2T-\lambda L$ gives $\lambda=L/2T$ and

$$E=-\frac{L^2}{4T}=-\frac{m}{6\pi\kappa^2}=-0.05305\,\frac{m}{\kappa^2},$$

which lies 2.2 per cent above the self-consistent value although its $L/T$ is 2. For such a function $T+W=-3T$ is an expectation value and not an eigenvalue.

The physical reading follows from removing the carrier to the band edge. If the ions stay where they were, the final energy is that of the empty distorted lattice, $L$, and the cost is $L-E=2T+T=3T=|e|$. If the ions relax too, the cost is $-E=T$. The difference, $2T$, is the lattice energy released afterwards. In this model the threshold for fast optical removal to the band edge is therefore $3T$, while slow thermal release costs $T$; using the eigenvalue as a thermal barrier would overstate it threefold. The main optical absorption is a different quantity. The frozen well also holds excited bound states, and the strongest line, to the first p level, lies at only about $1.25T$.

For numbers, take a heavy hole in a HfO$_2$-like charge-trap layer, with rough typical inputs $\epsilon_\infty=4.5$, $\epsilon_0=20$, $m=3$, a phonon energy of 0.07 eV and a cation spacing of 3.4 angstrom. Then $1/\kappa=1/4.5-1/20=0.1722$ and $\kappa=5.81$. In the eigenvalue equation, lengths scale as $\kappa/m$ and energies as $m/\kappa^2$, so

$$T=0.054256\times\frac{3}{5.8065^2}=0.00483\ \text{hartree}=0.131\ \text{eV}.$$

The other energies are $L=0.263$ eV, $e=-0.394$ eV, $W=-0.526$ eV and $E=-0.131$ eV. The root-mean-square radius is $4.635\times5.8065/3=8.97$ bohr, or 4.75 angstrom.

Stored charge may instead sit at a defect, and an attractive charged centre changes the ratio. Let an empty centre of unit charge, with the lattice already relaxed around it, attract the carrier through $-1/(\epsilon_0r)$. Because the lattice is linear, the carrier's own distortion adds to the existing one without a cross term: the elastic cross term $4\pi\kappa\,\mathbf P_1\cdot\mathbf P_2$ cancels the pull of the centre's field on the new polarisation. With $C=\epsilon_0^{-1}\int\rho/r$, which scales as $\lambda C$,

$$E=T-L-C,\qquad 2T=L+C,\qquad e=T-2L-C .$$

Eliminating $C$ gives $E=-T$ as before, but $|e|=T+L$ with $L=2T-C<2T$. The ratio of frozen to relaxed removal energy is $1+L/T$: it is 3 without the centre and tends to the hydrogen-like value 1 when the centre dominates. For the example $L/T=1.07$ and $C/T=0.93$, so this ratio is about 2.1, with $T=0.45$ eV. The computed $(L+C)/T$ is 2.005; since the relation $2T=L+C$ is exact, the difference from 2 reveals a numerical error, caused by the cusp at the centre. It does not give the size of the error in each energy: $T$ itself is about 0.7 per cent too low.

The range of the force matters as well. If the lattice responded locally, $L$ would be proportional to $\int\rho^2$ and scale as $\lambda^3L$. Stationarity would then require $2T=3L$, but the second derivative, $2T-6L=-3L$, is negative: the state sits at a maximum and either spreads out or collapses. The stable large state of Pekar's functional owes its balance to the long-ranged Coulomb form. An anisotropic mass, by contrast, does no harm, since each term $\int|\partial_i\psi|^2/2m_i$ still scales as $\lambda^2$. Gaussians with masses 2, 2 and 6.75, whose geometric mean is again 3, keep $L/T=2.0000$, while the binding energy falls by 4.5 per cent relative to the isotropic Gaussian.

Whether Pekar's functional describes such an oxide is a separate question, and the largest doubt concerns the classical lattice. Quantise the phonons at one frequency $\omega$, in a volume $\Omega$:

$$H=\frac{p^2}{2m}+\omega\sum_k b_k^\dagger b_k+\sum_k\left(V_kb_ke^{i\mathbf k\cdot\mathbf x}+\text{h.c.}\right),\qquad |V_k|^2=\frac{2\pi\omega}{\kappa k^2\Omega}.$$

The zero-point energy is left out. The size of $V_k$ follows because a fixed density lowers the energy by $\sum_k|V_k|^2|\rho_k|^2/\omega$, which must equal $L=(1/2\kappa\Omega)\sum_k(4\pi/k^2)|\rho_k|^2$. Pekar's energy is the expectation value of $H$ in a product of $\psi$ and displaced oscillators, hence an upper bound to the ground-state energy.

A rival bound lets the distortion move with the carrier. The unitary operator $S=\exp(-i\mathbf x\cdot\sum_k\mathbf k\,b_k^\dagger b_k)$ turns $b_k$ into $b_ke^{-i\mathbf k\cdot\mathbf x}$ and $\mathbf p$ into $\mathbf p-\sum_k\mathbf k\,b_k^\dagger b_k$, which removes $\mathbf x$ from the coupling. Set $\mathbf p=0$ and displace each oscillator by $f_k$, with $|f_k|=|f_{-k}|$ so that the mean phonon momentum vanishes. The square of the phonon momentum then leaves $\sum_kk^2|f_k|^2$, and

$$E=\sum_k\left[\left(\omega+\frac{k^2}{2m}\right)|f_k|^2+V_kf_k+V_k^*f_k^*\right].$$

The minimum is at $f_k=-V_k^*/(\omega+k^2/2m)$. Replacing the sum by $\Omega\int4\pi k^2dk/(2\pi)^3$ gives

$$E=-\frac{\omega}{\pi\kappa}\int_0^\infty\frac{dk}{\omega+k^2/2m}=-\frac{\omega}{\pi\kappa}\,\frac\pi2\sqrt{\frac{2m}{\omega}}=-\alpha\omega,\qquad \alpha=\frac1\kappa\sqrt{\frac{m}{2\omega}} .$$

Since $m/\kappa^2=2\alpha^2\omega$, Pekar's bound is $-0.1085\,\alpha^2\omega$, and it is the lower of the two for $\alpha>9.2$. The example has $\alpha=4.16$. The moving distortion gives $-0.291$ eV against Pekar's $-0.131$ eV, so the ground-state energy of this continuum Hamiltonian is at least 0.16 eV below Pekar's result.

A heavier carrier does not rescue the model. With the other inputs held fixed, $\alpha=9.2$ needs $m=14.7$, where Pekar's radius has shrunk to 0.97 angstrom, far below the cation spacing. Keeping the radius above 3.4 angstrom requires $m<3\times4.75/3.4=4.2$. For these dielectric constants and this phonon energy, no mass meets both conditions.

The discrete lattice already matters at $m=3$. In a nearest-neighbour cubic band with the same mass at its edge and spacing $a=3.4$ angstrom, the kinetic energy of the unchanged state is 0.117 eV instead of 0.131 eV, 11 per cent less. This band does not scale as $\lambda^2$, so the ratio is no longer guaranteed. One may also put the carrier in a single cell. The band average then costs $3/(ma^2)=0.659$ eV, and a uniformly charged sphere of the cell's volume, with radius $r_c$, gains $L=(1/2\kappa)(6/5r_c)=0.705$ eV, where $6/5=1/5+1$ collects the field energy inside and outside the sphere. The total, $-0.046$ eV, is a small difference of large terms: a 12 per cent larger gain would bring it level with Pekar's energy. The spacing matters as well. A hole in HfO$_2$ sits mainly on oxygen, where neighbours are nearer 2.6 angstrom apart than the cation value used here. With 2.6 angstrom the band lowers the kinetic energy by only 6 per cent, and the one-cell total rises to about $+0.2$ eV. So crude an estimate cannot decide between a large and a small polaron.

Set beside a real charge-trap layer, the inputs are in the range of HfO$_2$, with the hole mass the least certain. A real layer may be polycrystalline or amorphous and may contain defects, which the continuum omits. At 358 K the thermal energy is 0.031 eV, against a relaxed binding of 0.131 eV. At $10^{19}$ carriers per cm$^3$ the mean distance is 46 angstrom and the repulsion, screened by $\epsilon_0$, is 0.016 eV. The field is more serious. With the well frozen and the eigenvalue held at its zero-field value, the barrier top along the field axis at 1 MV/cm lies 0.079 eV above the level, and the tunnelling factor on that axis is about $e^{-9.2}\approx10^{-4}$ per attempt. At 3 MV/cm the top lies 0.15 eV below the level. A cut along the axis leaves out the transverse kinetic energy, which hinders escape. With it included, the lifetime in the frozen well is roughly $5\times10^{-8}$ s at 1 MV/cm and a few $10^{-14}$ s at 3 MV/cm. At such fields a free polaron in this model is thus no long-term store of charge. A charged centre deepens the state, but its $T=0.45$ eV is a large part of the band average, 0.66 eV at the cation spacing and 1.1 eV at the oxygen spacing, so a parabolic band becomes doubtful.

These sizes set the proper use of the ratio. It is a property of Pekar's functional and a necessary check on a solution of it, including one with an anisotropic mass. For this oxide it is not a prediction of measured removal energies: quantum motion of the lattice and a charged centre each change the relaxed binding energy by more than $T$, and the discrete band lowers the kinetic energy of the unchanged state by 6 to 11 per cent, depending on the spacing.

## Values computed for the example and the checks

```
Ratios are T : L : |e| : |W|
Ground state: 1 : 2.0000 : 3.0000 : 4.0000
One-node state: 1 : 2.0000 : 3.0000 : 4.0000
T, mass = coupling = 1: 0.054256 hartree
T of one-node state, same units: 0.010266 hartree
rms radius, mass = coupling = 1: 4.6352 bohr
E unstretched: -0.054256 hartree
E at stretch factor 0.8: -0.052086 hartree
E at stretch factor 1.3: -0.049373 hartree
Example: heavy hole in HfO2, rough inputs
eps_inf: 4.5
eps_0: 20.0
Band mass: 3.00 electron masses
Phonon energy: 0.070 eV
Cation spacing: 3.4 angstrom
kappa: 5.8065
Kinetic energy T: 0.1314 eV
Lattice energy L: 0.2627 eV
Eigenvalue e: -0.3941 eV
Interaction W: -0.5255 eV
Total energy E: -0.1314 eV
Removal energy, frozen lattice: 0.3941 eV
rms radius: 4.747 angstrom
With an attractive unit charge screened by eps_0
Ratio: 1 : 1.0701 : 2.0749 : 2.1401
Centre energy C / T: 0.9347
T: 0.4510 eV
Sizes of neglected effects
Coupling constant alpha: 4.159
Moving-phonon upper bound: -0.2911 eV
alpha where the two bounds cross: 9.216
Mass needed for that alpha: 14.73 electron masses
rms radius at that mass: 0.967 angstrom
T with cubic band, same state: 0.1174 eV
One-cell state, localisation cost: 0.6592 eV
One-cell state, total energy: -0.0463 eV
Anisotropic masses: 2.0, 2.0, 6.75 electron masses
Gaussian L / T, anisotropic: 2.0000
Gaussian E, anisotropic / isotropic: 0.9553
Temperature of use: 358 K
Thermal energy kT: 0.0309 eV
Carrier density: 1e+19 per cm3
Mean carrier distance: 46.4 angstrom
Repulsion at that distance: 0.0155 eV
Barrier top minus e at 1 MV/cm: 0.0792 eV
Tunnelling exponent at 1 MV/cm: 9.18
Barrier top minus e at 3 MV/cm: -0.1507 eV
```
